# Transverse spreads of angular momentum and the Robertson bound

## Problem

The Hermitian operators $J_x,J_y,J_z$ obey $[J_x,J_y]=i\hbar J_z$ and the two relations obtained from it by cyclic permutation. The normalized state $|j,m\rangle$ satisfies

$$
J^2|j,m\rangle=\hbar^2 j(j+1)|j,m\rangle,\qquad J_z|j,m\rangle=\hbar m|j,m\rangle,
$$

with $J^2=J_x^2+J_y^2+J_z^2$ and $m=-j,-j+1,\dots,j$. The spread of an observable $A$ is defined by $(\Delta A)^2=\langle A^2\rangle-\langle A\rangle^2$. For $J_x$ and $J_y$ the Robertson bound reads

$$
\Delta J_x\,\Delta J_y\ \ge\ \tfrac12\left|\langle[J_x,J_y]\rangle\right|=\tfrac{\hbar}{2}\left|\langle J_z\rangle\right| .
$$

(a) Find $\langle J_x^2\rangle$ and $\langle J_y^2\rangle$ in the state $|j,m\rangle$.

(b) For which values of $m$ does $|j,m\rangle$ turn the bound into an equality?

## A tempting wrong solution

A rotation about the $z$ axis changes the state $|j,m\rangle$ only by a phase, so $\langle J_x\rangle=\langle J_y\rangle=0$ and $\langle J_x^2\rangle=\langle J_y^2\rangle=V$. The product of the spreads is then $V$.

Now define the vectors $|u\rangle=J_x|j,m\rangle$ and $|v\rangle=J_y|j,m\rangle$. The Cauchy–Schwarz inequality gives

$$
\langle J_x^2\rangle\langle J_y^2\rangle=\langle u|u\rangle\langle v|v\rangle\ \ge\ |\langle u|v\rangle|^2 .
$$

The inner product is $\langle J_xJ_y\rangle$, which splits into

$$
\langle u|v\rangle=\tfrac12\langle J_xJ_y+J_yJ_x\rangle+\tfrac12\langle[J_x,J_y]\rangle .
$$

The first term is real and the second is imaginary, so $|\langle u|v\rangle|^2$ is the sum of their squared moduli. The Robertson bound follows by dropping the first one. In $|j,m\rangle$, however, the first term is zero, again by symmetry about the $z$ axis. Nothing has been dropped, so the bound is an equality for every $m$, and

$$
V=\tfrac12\hbar^2|m| \qquad\text{(wrong)}.
$$

## Where it fails

For $|m|<j$ the result contradicts the given value of $J^2$. Adding the three mean squares gives

$$
2V+\hbar^2m^2=\hbar^2|m|(|m|+1),
$$

which should be $\hbar^2j(j+1)$. For $j=2$, $m=0$ the wrong solution gives $0$ instead of $6\hbar^2$.

The symmetry statements are true and are proved below. The fault is in the words "nothing has been dropped". The Robertson bound rests on two inequalities: the Cauchy–Schwarz inequality, and the omission of the symmetrized term. The vanishing of that term makes the second an equality and says nothing about the first. Cauchy–Schwarz is an equality only if $|u\rangle$ and $|v\rangle$ are proportional, and this was never checked.

## Right solution

### Symmetry statements from the ladder operators

Define $J_\pm=J_x\pm iJ_y$, so that $J_-=J_+^\dagger$. With $[J_z,J_x]=i\hbar J_y$ and $[J_z,J_y]=-i\hbar J_x$,

$$
[J_z,J_\pm]=i\hbar J_y\pm i(-i\hbar J_x)=\pm\hbar J_x+i\hbar J_y=\pm\hbar J_\pm .
$$

Therefore

$$
J_zJ_\pm|j,m\rangle=(J_\pm J_z\pm\hbar J_\pm)|j,m\rangle=\hbar(m\pm1)J_\pm|j,m\rangle .
$$

The vector $J_\pm|j,m\rangle$ is either zero or an eigenvector of $J_z$ with $m$ shifted by $\pm1$. Applying the operator twice shifts $m$ by $\pm2$ or gives zero. Eigenvectors of the Hermitian operator $J_z$ with different eigenvalues are orthogonal, so

$$
\langle J_\pm\rangle=0,\qquad \langle J_\pm^2\rangle=0 .
$$

Since $J_x=(J_++J_-)/2$ and $J_y=(J_+-J_-)/(2i)$, the first relation gives $\langle J_x\rangle=\langle J_y\rangle=0$. For the second, expand the squares while keeping the order of the factors:

$$
J_\pm^2=J_x^2-J_y^2\pm i(J_xJ_y+J_yJ_x).
$$

The sum and the difference of the two cases are

$$
J_+^2+J_-^2=2(J_x^2-J_y^2),\qquad J_+^2-J_-^2=2i(J_xJ_y+J_yJ_x).
$$

Both left sides have zero expectation value. Hence $\langle J_x^2\rangle=\langle J_y^2\rangle$ and $\langle J_xJ_y+J_yJ_x\rangle=0$.

### Part (a)

The sum of the two mean squares follows from $J_x^2+J_y^2=J^2-J_z^2$:

$$
\langle J_x^2\rangle+\langle J_y^2\rangle=\hbar^2\left[j(j+1)-m^2\right].
$$

The two terms are equal, so each is half of the sum:

$$
\boxed{\langle J_x^2\rangle=\langle J_y^2\rangle=\frac{\hbar^2}{2}\left[j(j+1)-m^2\right]}
$$

With $\hbar=1$ this is $(j(j+1)-m^2)/2$. Because the means vanish, it is also the variance of each component and the product $\Delta J_x\,\Delta J_y$. It is largest for the smallest $|m|$ and smallest at $m=\pm j$, where it equals $\hbar^2j/2$. For $j>0$ the transverse components therefore fluctuate even when $J_z$ has its largest value. Relative to $\hbar j$, their spread in that state is $\sqrt{\hbar^2j/2}/(\hbar j)=1/\sqrt{2j}$, which falls as $j$ grows.

### The bound itself

The Robertson bound can be derived for any normalized state. Let $A=J_x-\langle J_x\rangle$ and $B=J_y-\langle J_y\rangle$. Subtracting numbers does not change the commutator, so $[A,B]=i\hbar J_z$. For every real $\lambda$ the squared norm of $(A+i\lambda B)|\psi\rangle$ is non-negative:

$$
\begin{aligned}
0&\le\langle(A-i\lambda B)(A+i\lambda B)\rangle\\
&=\langle A^2\rangle+\lambda^2\langle B^2\rangle+i\lambda\langle[A,B]\rangle\\
&=(\Delta J_x)^2+\lambda^2(\Delta J_y)^2-\lambda\hbar\langle J_z\rangle .
\end{aligned}
$$

A real quadratic in $\lambda$ that is never negative has no positive discriminant, so $\hbar^2\langle J_z\rangle^2\le4(\Delta J_x)^2(\Delta J_y)^2$. The square root is the Robertson bound. If $\Delta J_y=0$, the expression is linear in $\lambda$ and can stay non-negative for all $\lambda$ only if $\langle J_z\rangle=0$, which agrees with the bound.

### Part (b)

In $|j,m\rangle$ the right side of the bound is $\hbar^2|m|/2$. Subtract it from the product of the spreads:

$$
\Delta J_x\,\Delta J_y-\frac{\hbar^2|m|}{2}=\frac{\hbar^2}{2}\left[j(j+1)-m^2-|m|\right].
$$

The bracket factorizes, because

$$
(j-|m|)(j+|m|+1)=j^2+j|m|+j-j|m|-m^2-|m|=j(j+1)-m^2-|m| .
$$

The excess over the bound is therefore

$$
\boxed{\Delta J_x\,\Delta J_y-\frac{\hbar^2|m|}{2}=\frac{\hbar^2}{2}(j-|m|)(j+|m|+1)}
$$

The second factor is at least 1. The first is non-negative and vanishes exactly when $|m|=j$. Among the states $|j,m\rangle$, the bound is thus saturated for $m=j$ and $m=-j$ and for no other $m$. The case $j=0$ fits the rule: its single state has $m=0=\pm j$, and both sides of the bound are zero.

### What the excess means

Return to the vectors $|u\rangle$ and $|v\rangle$ of the wrong solution, and write $|a\rangle=J_+|j,m\rangle$ and $|b\rangle=J_-|j,m\rangle$. Then

$$
|u\rangle=\tfrac12\left(|a\rangle+|b\rangle\right),\qquad |v\rangle=\tfrac1{2i}\left(|a\rangle-|b\rangle\right).
$$

The vectors $|a\rangle$ and $|b\rangle$ are orthogonal, since they belong to $m+1$ and $m-1$. If neither is zero, the sum and the difference are not proportional, and Cauchy–Schwarz is a strict inequality. Equality requires at least one of them to vanish. Their norms follow from

$$
J_\mp J_\pm=J_x^2+J_y^2\pm i[J_x,J_y]=J^2-J_z^2\mp\hbar J_z ,
$$

which gives

$$
\|J_\pm|j,m\rangle\|^2=\hbar^2\left[j(j+1)-m^2\mp m\right].
$$

For $m\ge0$ the upper sign reproduces the bracket found in part (b), and for $m\le0$ the lower sign does. The excess is thus half the squared norm of the vector obtained by one ladder step outward, away from $m=0$. The bound is saturated when that step gives zero, which happens at the ends of the ladder.

## Numbers for $j=2$ and $j=5/2$

For $j=2$, $m=1$ the mean square is $(6-1)/2=2.5$ in units of $\hbar^2$. The bound is $1/2=0.5$, and the excess is $(2-1)(2+1+1)/2=2$. The wrong solution would have given $0.5$ for the mean square. For $j=5/2$, $m=1/2$ the mean square is $(8.75-0.25)/2=4.25$, the bound is $0.25$ and the excess is $2\cdot4/2=4$. For a given $j$ the entries depend only on $|m|$; those in the last three columns are in units of $\hbar^2$.

| $j$ | $\lvert m\rvert$ | $\Delta J_x\,\Delta J_y$ | bound | excess |
|---|---|---|---|---|
| 2 | 2 | 1.00 | 1.00 | 0 |
| 2 | 1 | 2.50 | 0.50 | 2.00 |
| 2 | 0 | 3.00 | 0 | 3.00 |
| 5/2 | 5/2 | 1.25 | 1.25 | 0 |
| 5/2 | 3/2 | 3.25 | 0.75 | 2.50 |
| 5/2 | 1/2 | 4.25 | 0.25 | 4.00 |

At $m=0$ the bound is zero and permits any product of spreads, while the actual product for $j=2$ is the largest in its multiplet. A small lower bound does not imply a small uncertainty.

The numerical check builds these states from spins one half, without using ladder matrix elements, and tests the formulas for every $m$ from $j=0$ to $j=7/2$.

## Where the results stop

Both answers concern the states $|j,m\rangle$, and each can fail for other states.

**Equal mean squares.** Take $|\psi\rangle=(|2,2\rangle+|2,0\rangle)/\sqrt2$, with the phases chosen so that $J_+$ has non-negative matrix elements. The sum $\langle J_x^2\rangle+\langle J_y^2\rangle$ is the average of $6-4$ and $6-0$, which is $4$ in units of $\hbar^2$. The difference is $\langle J_x^2\rangle-\langle J_y^2\rangle=\mathrm{Re}\,\langle J_+^2\rangle$, and here it does not vanish: $J_+^2$ connects the two components, and with the stated phases its expectation value is real and positive. By the norm formula, the steps from $m=0$ to $1$ and from $1$ to $2$ carry the factors $\sqrt6$ and $\sqrt4$. Hence $\langle J_+^2\rangle=\tfrac12\sqrt{24}\approx2.449$, and

$$
\langle J_x^2\rangle\approx\frac{4+2.449}{2}\hbar^2\approx3.225\,\hbar^2,\qquad
\langle J_y^2\rangle\approx\frac{4-2.449}{2}\hbar^2\approx0.775\,\hbar^2 .
$$

**Saturation only at the ends.** Take the eigenstate of $J_x$ with $j=2$ and eigenvalue $\hbar$. It has $\Delta J_x=0$. With the axes permuted, the vanishing of the transverse means gives $\langle J_z\rangle=0$, and part (a) gives $(\Delta J_y)^2=(6-1)\hbar^2/2=2.5\,\hbar^2$. Both sides of the Robertson bound are zero, so it is saturated. This state is not one of the $|2,m\rangle$, since each of those has $(\Delta J_x)^2\ge\hbar^2$.

## Computed results

```
All table entries except m are in units of hbar^2
product = (spread of Jx)(spread of Jy); bound = Robertson
j = 2.0, j(j+1) = 6.00
    m   <Jx^2>   <Jy^2>  product    bound   excess
  2.0   1.0000   1.0000   1.0000   1.0000   0.0000
  1.0   2.5000   2.5000   2.5000   0.5000   2.0000
  0.0   3.0000   3.0000   3.0000   0.0000   3.0000
 -1.0   2.5000   2.5000   2.5000   0.5000   2.0000
 -2.0   1.0000   1.0000   1.0000   1.0000   0.0000
j = 2.5, j(j+1) = 8.75
    m   <Jx^2>   <Jy^2>  product    bound   excess
  2.5   1.2500   1.2500   1.2500   1.2500   0.0000
  1.5   3.2500   3.2500   3.2500   0.7500   2.5000
  0.5   4.2500   4.2500   4.2500   0.2500   4.0000
 -0.5   4.2500   4.2500   4.2500   0.2500   4.0000
 -1.5   3.2500   3.2500   3.2500   0.7500   2.5000
 -2.5   1.2500   1.2500   1.2500   1.2500   0.0000
Superposition (|2,2> + |2,0>)/sqrt(2):
  <Jx^2> = 3.2247 hbar^2
  <Jy^2> = 0.7753 hbar^2
  Re<J+^2> = 2.4495 hbar^2
Eigenstate of Jx, j = 2, eigenvalue 1 hbar:
  variance of Jx = 0.0000 hbar^2
  variance of Jy = 2.5000 hbar^2
  <Jz> = 0.0000 hbar
```
